\section*{How flat-band shift depends on oxide thickness for sheet and volume charge}

\section*{Question}

I am stuck on an exercise about a metal--oxide--semiconductor capacitor. I have to show that the flat-band voltage shift grows as the square of the oxide thickness if the oxide contains a fixed uniform volume charge, but in proportion to the thickness if the fixed charge is a sheet at the semiconductor interface.

My attempt was to divide the charge per area by the oxide capacitance per area, $C_{\rm ox}=\varepsilon_{\rm ox}/d$. For a sheet $Q$ this gives a magnitude $Qd/\varepsilon_{\rm ox}$, which looks right. For a density $\rho$ the charge per area is $\rho d$, so I get $\rho d^2/\varepsilon_{\rm ox}$. The solution sheet has an extra factor $1/2$. Worse, if I call the total volume charge ``fixed'', I get a linear law again.

The second part gives SiO$_2$ on p-type silicon with $10^{11}$ positive elementary charges per cm$^2$ at the interface and $2\times10^{16}$ per cm$^3$ throughout the oxide. The thicknesses are 10, 20, 50 and 100 nm. How do I get the shifts, and could I work backwards from measured flat-band voltages to the two charges? Does the silicon doping matter?

\section*{Answer}

Your sheet result is right. Dividing by $C_{\rm ox}$ fails for the volume charge because that charge does not all sit at the far side of the oxide. The word ``fixed'' must also be made precise: the quadratic law needs a fixed \emph{density}, the same in every oxide of the series.

\subsection*{The field at flat band}

Let $x$ run from the gate at $x=0$ to the semiconductor at $x=d$, and count the field $E$ as positive when it points towards the semiconductor. The oxide has constant permittivity $\varepsilon_{\rm ox}$ and a charge density $\rho(x)$, averaged over the gate area. The sheet charge per area $Q$ sits at $x=d$.

Flat band means that the semiconductor is neutral and field-free right up to its surface, so $E(d^+)=0$. Gauss's law across the sheet reads
\begin{equation}
\varepsilon_{\rm s}E(d^+)-\varepsilon_{\rm ox}E(d^-)=Q
\quad\Rightarrow\quad
\varepsilon_{\rm ox}E(d^-)=-Q ,
\end{equation}
where $\varepsilon_{\rm s}$ is the semiconductor permittivity. Inside the oxide, $\varepsilon_{\rm ox}\,dE/dx=\rho$. Integrating from $x$ to $d^-$ gives
\begin{align}
\varepsilon_{\rm ox}E(d^-)-\varepsilon_{\rm ox}E(x)&=\int_x^d\rho(x')\,dx',\\
\varepsilon_{\rm ox}E(x)&=-Q-\int_x^d\rho(x')\,dx'. \label{field}
\end{align}
For positive charge the field points towards the gate. All field lines from the oxide charge end there, since the semiconductor carries no charge to receive them.

\subsection*{From field to gate voltage}

Let $\phi_{\rm ms}$ be the gate work function minus that of the semiconductor, divided by the elementary charge $q$. The electrostatic potential of the gate relative to the semiconductor bulk is then $V_G-\phi_{\rm ms}$. At flat band none of this potential drops in the semiconductor, so all of it drops in the oxide. Because $E=-d\varphi/dx$,
\begin{equation}
\Delta V\equiv V_{\rm FB}-\phi_{\rm ms}
=\varphi(0)-\varphi(d)=\int_0^dE(x)\,dx .
\end{equation}
Inserting equation (\ref{field}),
\begin{equation}
\Delta V=-\frac{1}{\varepsilon_{\rm ox}}
\left[Qd+\int_0^d dx\int_x^d dx'\,\rho(x')\right].
\end{equation}
The double integral covers the triangle $0<x<x'<d$. Doing the $x$ integral first, at fixed $x'$, gives
\begin{equation}
\int_0^d dx\int_x^d dx'\,\rho(x')
=\int_0^d dx'\,\rho(x')\int_0^{x'}dx
=\int_0^d x'\rho(x')\,dx' .
\end{equation}
Renaming the integration variable,
\begin{equation}
\Delta V=-\frac{1}{\varepsilon_{\rm ox}}
\left[Qd+\int_0^d x\,\rho(x)\,dx\right]. \label{general}
\end{equation}

Each charge is weighted by its distance from the gate. A thin slice of charge at $x$ and its opposite charge on the gate form a capacitor of thickness $x$, not $d$. A slice next to the gate therefore contributes almost nothing, while one at the semiconductor has the full lever arm $d$.

\subsection*{The two thickness laws}

For the sheet alone, $\rho=0$ and
\begin{equation}
\Delta V_{\rm sheet}=-\frac{Qd}{\varepsilon_{\rm ox}} . \label{sheet}
\end{equation}
With $Q$ the same at every thickness, this is linear in $d$. For a uniform density alone,
\begin{equation}
\Delta V_{\rm vol}
=-\frac{\rho}{\varepsilon_{\rm ox}}\int_0^d x\,dx
=-\frac{\rho d^2}{2\varepsilon_{\rm ox}}
=-\frac{1}{\varepsilon_{\rm ox}}\,(\rho d)\,\frac d2 . \label{volume}
\end{equation}
With $\rho$ the same at every thickness, this is quadratic. The last form shows why. Doubling $d$ doubles the amount of charge per area, $\rho d$, and also doubles its mean distance from the gate, $d/2$. For the sheet, the amount stays put and the lever arm alone doubles. The mean lever arm is also the source of your missing $1/2$.

Now take your other reading, in which a fixed total $Q_t$ per area is spread uniformly through each oxide. Then $\rho=Q_t/d$ changes with thickness, and equation (\ref{volume}) becomes
\begin{equation}
\Delta V=-\frac{Q_t}{d}\,\frac{d^2}{2\varepsilon_{\rm ox}}
=-\frac{Q_td}{2\varepsilon_{\rm ox}} .
\end{equation}
This is linear, with half the slope of an equal sheet at the interface. So your linear law was no slip: it answers a different question.

\subsection*{A charged layer between the two cases}

Suppose the charge $Q$ fills a layer of thickness $t\le d$ on the oxide side of the interface, with uniform density $Q/t$. Equation (\ref{general}) gives
\begin{align}
\Delta V&=-\frac{Q}{t\,\varepsilon_{\rm ox}}\int_{d-t}^{d}x\,dx
=-\frac{Q}{2t\,\varepsilon_{\rm ox}}\left[d^2-(d-t)^2\right]\nonumber\\
&=-\frac{Q}{2t\,\varepsilon_{\rm ox}}\,(2dt-t^2)
=-\frac{Q}{\varepsilon_{\rm ox}}\left(d-\frac t2\right).
\end{align}
If $t$ and $Q$ are fixed, the shift is a straight line in $d$ with a small offset. Relative to an ideal sheet, its magnitude is reduced by the fraction $t/(2d)$. If instead the layer fills every oxide, $t=d$ and $Q=\rho d$, and the quadratic law returns. What decides the power is whether added oxide brings added charge.

\subsection*{Your numbers}

The interface charge is $Q=0.01602\ \mu{\rm C/cm^2}=1.602\times10^{-4}\ {\rm C/m^2}$, and the density is $\rho=3204\ {\rm C/m^3}$. I take a relative permittivity of 3.9 for SiO$_2$. At $d=50$ nm,
\begin{align}
\Delta V_{\rm sheet}&=-\frac{(1.602\times10^{-4})(50\times10^{-9})}
{3.9\times8.854\times10^{-12}}\ {\rm V}=-0.232\ {\rm V},\\
\Delta V_{\rm vol}&=-\frac{(3204)(50\times10^{-9})^2}
{2\times3.9\times8.854\times10^{-12}}\ {\rm V}=-0.116\ {\rm V}.
\end{align}
At this thickness the oxide holds as much volume charge per area as the interface does, $10^{11}$ elementary charges per cm$^2$. Its shift is half as large because its mean lever arm is half as long. The full series is:

\begin{center}
\begin{tabular}{rrrr}
$d$ (nm) & sheet (V) & volume (V) & sum (V)\\
10 & $-0.046$ & $-0.005$ & $-0.051$\\
20 & $-0.093$ & $-0.019$ & $-0.111$\\
50 & $-0.232$ & $-0.116$ & $-0.348$\\
100 & $-0.464$ & $-0.464$ & $-0.928$
\end{tabular}
\end{center}

From 10 to 100 nm the sheet shift grows tenfold and the volume shift a hundredfold. They are equal when
\begin{equation}
\frac{Qd_*}{\varepsilon_{\rm ox}}=\frac{\rho d_*^2}{2\varepsilon_{\rm ox}}
\quad\Rightarrow\quad
d_*=\frac{2Q}{\rho}
=\frac{2\times10^{11}\ {\rm cm^{-2}}}{2\times10^{16}\ {\rm cm^{-3}}}
=100\ {\rm nm}.
\end{equation}
Well below $d_*$ the series looks nearly linear, and well above it nearly quadratic. Your four oxides run from $d_*/10$ to $d_*$, so their total shift starts out nearly linear and steepens as the volume term catches up. Over the whole series it follows neither pure power.

As an independent test, the nonlinear Poisson equation was solved through the oxide and silicon, varying the gate voltage until the silicon surface potential vanished. The sums agree with the table at all four thicknesses; the values are in the numerical output.

\subsection*{Does the doping matter?}

For fixed charge it does not enter $\Delta V$, because the semiconductor is neutral at flat band. It can enter $V_{\rm FB}$ through $\phi_{\rm ms}$. In the numerical solution for the 50 nm oxide, acceptor densities of $10^{15}$, $10^{16}$ and $10^{17}$ cm$^{-3}$ all gave a shift of $-0.348$ V, as they must, since neutral silicon satisfies the equations at any doping. Doping does matter when $V_{\rm FB}$ is read from a measured curve, because the capacitance at flat band depends on it: 37.1, 54.3 and 63.6 nF/cm$^2$ for these three densities. These values treat the holes classically. In a real sample the oxide barrier keeps holes 1 to 2 nm away from the interface. A simple wall model with hole masses of 0.3 to 0.8 lowers the three values by roughly 0.1--0.2, 0.2--0.4 and 0.3--0.5 nF/cm$^2$; at $10^{16}$ cm$^{-3}$ this is of order 10 mV in a flat-band voltage read from the curve. It also leaves a small surface dipole in neutral silicon, about 1 mV at $10^{16}$ and 2 to 4 mV at $10^{17}$ cm$^{-3}$, which does not depend on oxide thickness. At $10^{16}$ cm$^{-3}$, assuming a doping 25\% too high misplaces $V_{\rm FB}$ by about 40 mV for this oxide.

Away from flat band, let the semiconductor have surface potential $\psi_s$ and charge per area $Q_s(\psi_s)$. Gauss's law from the surface into the field-free bulk gives $\varepsilon_{\rm s}E(d^+)=-Q_s$. This adds the constant $-Q_s$ to the right-hand side of equation (\ref{field}), hence $-Q_sd/\varepsilon_{\rm ox}$ to the oxide voltage:
\begin{equation}
V_G=\phi_{\rm ms}+\psi_s-\frac{Q_s(\psi_s)\,d}{\varepsilon_{\rm ox}}+\Delta V .
\end{equation}
If the oxide charge does not respond to bias, $\Delta V$ is a constant. The whole capacitance--voltage curve then moves sideways without changing shape, which is why its displacement can be read as the flat-band shift. For the 50 nm oxide on silicon with $10^{16}$ acceptors per cm$^3$, the calculated equilibrium capacitance at flat band is 54.3 nF/cm$^2$ with or without the oxide charge. At 0.6 V above flat band it is 33.3 nF/cm$^2$ in both cases.

\subsection*{Working backwards}

For a series in which $Q$, $\rho$ and $\phi_{\rm ms}$ are the same in every sample,
\begin{equation}
V_{\rm FB}(d)=\phi_{\rm ms}-\frac{Q}{\varepsilon_{\rm ox}}\,d
-\frac{\rho}{2\varepsilon_{\rm ox}}\,d^2 .
\end{equation}
A quadratic fit therefore separates three unknowns: the intercept gives $\phi_{\rm ms}$, the linear coefficient gives $Q$, and the quadratic coefficient gives $\rho$. With $\phi_{\rm ms}=-0.90$ V, a rough value for aluminium on this silicon, fitting the four numerically solved voltages returns $-0.900$ V, $1.00\times10^{11}$ cm$^{-2}$ and $2.00\times10^{16}$ cm$^{-3}$. These data have no measurement noise. With only these four thicknesses the fitted $Q$ and $\rho$ are strongly anticorrelated: independent errors of 10 mV in each voltage give standard errors of about 14 mV in $\phi_{\rm ms}$, 15\% in $Q$ and 13\% in $\rho$.

A straight-line fit to the same voltages gives an apparent interface charge of $2.12\times10^{11}$ cm$^{-2}$, more than twice the true one, and $\phi_{\rm ms}=-0.817$ V. The reason is that a least-squares line through the values of $d^2$ has a nonzero slope. With mean thickness $\bar d=45$ nm, that slope is
\begin{equation}
m=\frac{\sum_i(d_i-\bar d)\,d_i^2}{\sum_i(d_i-\bar d)^2}
=\frac{549000\ {\rm nm^3}}{4900\ {\rm nm^2}}=112\ {\rm nm}.
\end{equation}
The fit thus counts an extra $\rho m/(2q)=1.12\times10^{11}$ cm$^{-2}$ as interface charge. Look for curvature before using the slope.

The samples also have to be comparable. If oxides are grown separately, their charges may differ. One can instead etch a single thick oxide back from the gate side before depositing the gates. Suppose this adds no charge and leaves the remaining oxide unchanged. With $s=d-x$ the distance from the semiconductor, the density $\rho(s)$ is then the same function for every sample, and
\begin{align}
\Delta V(d)&=-\frac1{\varepsilon_{\rm ox}}
\left[Qd+\int_0^d(d-s)\rho(s)\,ds\right],\\
\frac{d\Delta V}{dd}&=-\frac1{\varepsilon_{\rm ox}}
\left[Q+\int_0^d\rho(s)\,ds\right],\qquad
\frac{d^2\Delta V}{dd^2}=-\frac{\rho(s=d)}{\varepsilon_{\rm ox}} .
\end{align}
In the first derivative, the term from the moving upper limit vanishes because $d-s=0$ there. The slope measures all the charge in the remaining oxide and at its interface. The curvature measures the density at the etched surface. No charge there means a locally straight line; a constant density means a parabola.

\subsection*{How far to trust this for a real oxide}

In good thermally grown SiO$_2$ on silicon, fixed charge lies mostly close to the interface, roughly $10^{10}$ to $10^{11}$ cm$^{-2}$. Your interface value is at the upper end of that range. The uniform density is best read as a chosen value that makes the quadratic term visible, or as a model of an oxide with charge trapped in its bulk, not as typical of a good thermal oxide. The formulas also assume that the charge stays put. Mobile ions can drift under bias, especially when warm. If all the interface charge in the 50 nm example moved to the gate, its lever arm would fall to zero and $V_{\rm FB}$ would rise by 0.232 V.

Other neglected effects can be sized for your numbers:
\begin{itemize}
\item \textbf{Interface width.} A charged layer 1 nm thick, instead of a sheet, reduces the sheet shift by $1/(2\times10)=5\%$ in the 10 nm oxide.
\item \textbf{Interface traps.} Take $10^{10}$ traps per cm$^2$ and eV, neutral when filled up to midgap. At flat band the Fermi level is 0.357 eV below midgap, so they hold about $3.6\times10^9$ positive charges per cm$^2$. This adds $-8$ mV at 50 nm, and it depends on doping through the Fermi level: $-7$ mV at $10^{15}$ and $-10$ mV at $10^{17}$ cm$^{-3}$. Their charge varies with bias, so they also distort the capacitance curve.
\item \textbf{Discrete charges.} For randomly placed charges and linear screening, the potential 5 nm inside the silicon varies laterally by about 17 mV rms under the 50 nm oxide. The value depends on depth, about 25 mV at 1 nm and 8 mV at 20 nm. It is not small beside the thermal voltage of 26 mV, so linear screening gives only a rough size. The surface cannot be flat at every point, and because the hole density is nonlinear in the potential, zero average surface potential and zero average silicon charge no longer coincide. A rough estimate puts the two conditions about 7 mV apart in gate voltage at 50 nm.
\item \textbf{Breakdown and tunnelling.} The largest flat-band field is at the gate of the 100 nm oxide, $(Q+\rho d)/\varepsilon_{\rm ox}=0.14$ MV/cm, against a rough breakdown field of 10 MV/cm. For the 10 nm oxide, a barrier of 3.1 eV and half the free-electron mass give an exponential tunnelling factor below $10^{-54}$. Neither matters at flat band here.
\end{itemize}

\section*{Numbers as computed}
\begin{verbatim}
INPUTS (rough typical values, SiO2 on p-type Si)
temperature: 300 K
relative permittivity, oxide: 3.9
relative permittivity, silicon: 11.7
acceptor density: 1.0e+16 cm^-3
intrinsic density: 1.0e+10 cm^-3
interface charge number: 1.0e+11 cm^-2
oxide charge number: 2.0e+16 cm^-3
work-function difference phi_ms: -0.90 V
sheet charge Q: 0.01602 uC/cm2
volume charge rho: 3204.4 C/m3
SHIFTS: d (nm), sheet, volume, sum, solver sum (V)
   10  -0.04640  -0.00464  -0.05104  -0.05104
   20  -0.09280  -0.01856  -0.11135  -0.11135
   50  -0.23199  -0.11599  -0.34798  -0.34798
  100  -0.46398  -0.46398  -0.92796  -0.92796
solver power of d, sheet: 1.0000
solver power of d, uniform density: 2.0000
solver power of d, fixed total spread: 1.0000
spread/sheet shift ratio: 0.5000
crossover thickness: 100.0 nm
C-V AT 50 nm: bias from flat band (V), C clean, C charged (nF/cm2)
 -0.6   63.832   63.832
 -0.2   59.271   59.271
  0.0   54.274   54.274
  0.2   46.595   46.595
  0.6   33.303   33.303
THICKNESS SERIES
quadratic fit, phi_ms: -0.9000 V
quadratic fit, interface: 1.000e+11 cm^-2
quadratic fit, oxide: 2.000e+16 cm^-3
straight-line fit, phi_ms: -0.8169 V
straight-line fit, interface: 2.120e+11 cm^-2
NEGLECTED EFFECTS
rms lateral potential, sheet, 50 nm: 15.46 mV
same by random sampling: 15.44 mV
rms lateral potential, volume, 50 nm: 6.88 mV
rms lateral potential, both, 50 nm: 16.92 mV
depth in silicon for these rms values: 5 nm
thermal voltage: 25.85 mV
assumed interface-charge layer: 1.0 nm
its loss of sheet shift at 10 nm: 5.0 %
trap density: 1.0e+10 cm^-2 eV^-1
Fermi level below midgap: 0.357 eV
trap shift at 50 nm: -8.29 mV
largest oxide field, 100 nm: 0.1392 MV/cm
rough breakdown field: 10 MV/cm
barrier, mass ratio: 3.1 eV, 0.5
log10 tunnelling factor bound, 10 nm: -54.9
\end{verbatim}
